# A Dirac mass with a constant or varying chiral phase

## Problem

A particle of charge $q$ and mass $m>0$ moves in given electromagnetic potentials $\Phi,\mathbf A$ (Gaussian units). Its mass term carries a real phase $\theta$ multiplying $\gamma_5$:

$$
i\hbar\,\partial_t\psi=H_\theta\psi,\qquad
H_\theta=c\,\boldsymbol\alpha\cdot\Big(\mathbf p-\frac qc\mathbf A\Big)+q\Phi+mc^2\beta\,e^{i\theta\gamma_5},
$$

with $\mathbf p=-i\hbar\nabla$. The metric is $(+,-,-,-)$, and $\beta=\gamma^0$, $\boldsymbol\alpha=\gamma^0\boldsymbol\gamma$, $\gamma_5=i\gamma^0\gamma^1\gamma^2\gamma^3$.

**(a)** Show that a constant $\theta$ can be removed by a chiral rotation of $\psi$.

**(b)** Let $\theta(t,\mathbf r)$ be a smooth function. Remove the phase from the mass term by the same rotation and find what appears in its place. Write the result in covariant form and identify the axial vector potential.

**(c)** This potential is a gradient. Can it be removed in turn? What happens to the boundary condition on a ring around which $\theta$ winds $w$ times?

**(d)** For $\theta=Qz$, $Q>0$, without electromagnetic fields, find the energies. When is there a gap, and where does it close?

**(e)** Evaluate the results of (d) for a model particle with the electron mass, for $\hbar Q/(mc)=1$ and $2.5$. For the second value, also find the lowest positive level on a ring holding three periods of the phase, at transverse momentum $cp_\perp=0.4\,mc^2$.

## Solution

### Algebra of $\gamma_5$

Each $\gamma^\mu$ anticommutes with the three other matrices in $\gamma_5$ and commutes with itself, so

$$
\gamma_5\gamma^\mu=-\gamma^\mu\gamma_5 .
$$

Hence $\gamma_5$ anticommutes with $\beta$. It commutes with $\boldsymbol\alpha=\gamma^0\boldsymbol\gamma$, because two signs cancel.

For the square, move the second $\gamma^0$ to the left past three matrices, then the second $\gamma^1$ past two, then the second $\gamma^2$ past one:

$$
\gamma_5^2=-(\gamma^0\gamma^1\gamma^2\gamma^3)^2
=(\gamma^0)^2(\gamma^1\gamma^2\gamma^3)^2
=(\gamma^1)^2(\gamma^2\gamma^3)^2
=-(\gamma^1)^2(\gamma^2)^2(\gamma^3)^2=1 .
$$

The last step uses $(\gamma^k)^2=-1$. Also $\gamma_5^\dagger=\gamma_5$: the three anti-Hermitian $\gamma^k$ give $(-1)^3$, the conjugate of $i$ gives another minus sign, and reversing four anticommuting factors takes six exchanges, which give a plus sign.

Since $\gamma_5^2=1$, the exponential series separates into even and odd powers:

$$
e^{i\theta\gamma_5}=\cos\theta+i\gamma_5\sin\theta .
$$

Moving $\beta$ through this expression reverses the sign of $\gamma_5$:

$$
e^{-i\theta\gamma_5}\beta=\beta e^{i\theta\gamma_5}. \tag{1}
$$

The left side is the Hermitian conjugate of the right side, so the mass term is Hermitian.

### (a) Constant phase

Define

$$
\psi=U\chi,\qquad U=e^{-i\theta\gamma_5/2},\qquad U^\dagger=e^{i\theta\gamma_5/2}=U^{-1}.
$$

Relation (1), with $\theta$ replaced by $-\theta/2$, reads $U^\dagger\beta=\beta U$. Therefore

$$
U^\dagger\beta e^{i\theta\gamma_5}U
=\beta\,U e^{i\theta\gamma_5}U
=\beta\,e^{i(-\frac12+1-\frac12)\theta\gamma_5}=\beta. \tag{2}
$$

The exponents may be added because they all contain the same matrix. The half angle is needed because $\beta$ turns $U^\dagger$ into a second factor $U$.

The matrix $U$ commutes with $\boldsymbol\alpha$ and with the potentials. For constant $\theta$ it also commutes with $\nabla$ and $\partial_t$. Multiplication of the wave equation by $U^\dagger$ then gives

$$
i\hbar\,\partial_t\chi=\Big[c\,\boldsymbol\alpha\cdot\Big(\mathbf p-\frac qc\mathbf A\Big)+q\Phi+mc^2\beta\Big]\chi .
$$

This is the ordinary Dirac equation in the same fields. The density and current are unchanged, since $\psi^\dagger\psi=\chi^\dagger\chi$ and $\psi^\dagger\boldsymbol\alpha\psi=\chi^\dagger\boldsymbol\alpha\chi$. For $\theta=\pi$ the original mass term is $-mc^2\beta$, so the sign of a uniform mass can be changed by the rotation.

Two conditions limit this conclusion. First, a boundary condition $B\psi=0$ becomes $BU\chi=0$. If the wall thereby distinguishes different values of $\theta$, the phase has been moved to the boundary. Second, the proof concerns the wave equation in given fields. In the quantized theory with gauge fields, a chiral change of variables also affects the fermion measure (the chiral anomaly), and this proof does not cover that effect.

### (b) Varying phase

Equation (2) contains no derivative and holds at each point. The changes come from derivatives of $U$. At all points $U$ is a function of the same constant matrix $\gamma_5$, so the chain rule gives

$$
\nabla U=-\frac i2\gamma_5(\nabla\theta)\,U,\qquad
\partial_tU=-\frac i2\gamma_5(\partial_t\theta)\,U .
$$

The momentum operator therefore acts as

$$
\mathbf p\,(U\chi)=U\Big[-i\hbar\nabla+(-i\hbar)\Big(-\frac i2\Big)\gamma_5\nabla\theta\Big]\chi
=U\Big[\mathbf p-\frac\hbar2\gamma_5\nabla\theta\Big]\chi .
$$

The time derivative acts as

$$
i\hbar\,\partial_t(U\chi)=U\Big[i\hbar\,\partial_t+\frac\hbar2\gamma_5\,\partial_t\theta\Big]\chi .
$$

Insert both into the wave equation, multiply by $U^\dagger$, and take the last term to the right-hand side. With

$$
\boldsymbol\Sigma=\boldsymbol\alpha\gamma_5,
$$

the result is $i\hbar\,\partial_t\chi=H'\chi$, where

$$
H'=c\,\boldsymbol\alpha\cdot\Big(\mathbf p-\frac qc\mathbf A\Big)+q\Phi+mc^2\beta
-\frac{\hbar c}{2}\boldsymbol\Sigma\cdot\nabla\theta-\frac\hbar2\gamma_5\,\partial_t\theta. \tag{3}
$$

The matrices $\boldsymbol\Sigma$ describe spin. For example,

$$
\Sigma_z=\gamma^0\gamma^3\,i\gamma^0\gamma^1\gamma^2\gamma^3
=-i\gamma^3\gamma^1\gamma^2\gamma^3
=-i\gamma^1\gamma^2(\gamma^3)^2=i\gamma^1\gamma^2,
$$

and the other components follow cyclically. A spatial gradient thus adds a term linear in the spin matrices, of Zeeman form. A time derivative adds the potential $\mp\frac\hbar2\partial_t\theta$ to the components with $\gamma_5=\pm1$. For $m\neq0$ the mass term couples these components, so the levels do not have definite chirality. For example, a free particle at rest with constant $\partial_t\theta$ has $H'=mc^2\beta-\frac\hbar2\gamma_5\,\partial_t\theta$; since $\beta$ and $\gamma_5$ anticommute, $H'^2=m^2c^4+(\hbar\,\partial_t\theta/2)^2$, the same for both spin states.

For the covariant form, let $\partial_\mu=(\partial_t/c,\nabla)$ and $A_\mu=(\Phi,-\mathbf A)$. Multiply $(i\hbar\,\partial_t-H')\chi=0$ by $\beta/c$. Since $\beta\boldsymbol\alpha=\boldsymbol\gamma$, the new terms become

$$
\frac\hbar2\beta\boldsymbol\Sigma\cdot\nabla\theta+\frac{\hbar}{2c}\beta\gamma_5\,\partial_t\theta
=\frac\hbar2\big(\boldsymbol\gamma\gamma_5\cdot\nabla\theta+\gamma^0\gamma_5\,\partial_0\theta\big)
=\frac\hbar2\gamma^\mu\gamma_5\,\partial_\mu\theta .
$$

The complete equation is

$$
\Big[\gamma^\mu\Big(i\hbar\,\partial_\mu-\frac qcA_\mu+\hbar A^5_\mu\gamma_5\Big)-mc\Big]\chi=0,
\qquad A^5_\mu=\frac12\partial_\mu\theta. \tag{4}
$$

The axial vector potential is half the gradient of the phase. The sign belongs to the convention in (4), in which $A^5_\mu$ enters with a plus sign and has the dimension of an inverse length.

### (c) Can the gradient be removed?

For $m=0$ the original equation does not contain $\theta$. Returning from $\chi$ to $\psi=U\chi$ therefore removes the axial gradient, apart from its effect on boundary conditions. For $m\neq0$ the same step restores the factor $e^{i\theta\gamma_5}$ in the mass term. The rotation then only moves the variation of $\theta$ between the mass term and the axial potential. Part (d) shows that this variation can change the energies.

On a ring of length $L$, let $\psi(z+L)=\psi(z)$ and $\theta(z+L)=\theta(z)+2\pi w$ with integer $w$. The original mass term is periodic. From $\chi=e^{i\theta\gamma_5/2}\psi$,

$$
\chi(z+L)=e^{i\pi w\gamma_5}\chi(z)
=\big(\cos\pi w+i\gamma_5\sin\pi w\big)\chi(z)=(-1)^w\chi(z). \tag{5}
$$

For odd $w$ the rotated spinor is antiperiodic. Its allowed wave numbers are $k=2\pi(n+\tfrac12)/L$ with integer $n$.

### (d) Linear phase

For $\theta=Qz$ the original Hamiltonian varies in space, but (3) has constant coefficients:

$$
H'=c\,\boldsymbol\alpha\cdot\mathbf p+mc^2\beta-b\Sigma_z,\qquad b=\frac{\hbar cQ}{2}.
$$

On plane waves $\mathbf p$ is a number. Write $H'=T+K$ with

$$
T=c(\alpha_xp_x+\alpha_yp_y),\qquad K=h-b\Sigma_z,\qquad h=c\alpha_zp_z+mc^2\beta .
$$

The matrix $\Sigma_z=\alpha_z\gamma_5$ has square 1. It commutes with $\alpha_z$. It also commutes with $\beta$, which anticommutes with both of its factors. It anticommutes with $\alpha_x$ and $\alpha_y$, which anticommute with $\alpha_z$ and commute with $\gamma_5$. Thus $T$ anticommutes with every term of $K$, the cross terms in the square cancel, and

$$
H'^2=T^2+K^2=c^2p_\perp^2+K^2,\qquad p_\perp^2=p_x^2+p_y^2 .
$$

Because $\alpha_z$ and $\beta$ anticommute,

$$
h^2=\varepsilon^2,\qquad \varepsilon=\sqrt{c^2p_z^2+m^2c^4}.
$$

The commuting matrices $h$ and $\Sigma_z$ have common eigenvectors with eigenvalues $\tau\varepsilon$ and $s$, where $\tau,s=\pm1$. The number of eigenvectors with given $\tau,s$ is the trace of the projector

$$
\frac14\Big(1+\frac{\tau h}{\varepsilon}\Big)(1+s\Sigma_z).
$$

The terms other than 1 contain $\alpha_z$, $\beta$, $\Sigma_z$, $\alpha_z\Sigma_z=\gamma_5$ and $\beta\Sigma_z$. Each anticommutes with an invertible matrix, respectively $\beta,\gamma_5,\alpha_x,\beta,\gamma_5$, and so has zero trace. Each pair $(\tau,s)$ therefore occurs once.

With $\lambda=\tau s$, the eigenvalue of $K$ is

$$
\tau\varepsilon-bs=\tau(\varepsilon-\lambda b).
$$

Each $\lambda=\pm1$ labels a two-dimensional space, an eigenspace of $W=h\Sigma_z/\varepsilon$. Both $K$ and $T$ commute with $W$; for $T$, two signs cancel. Hence $H'$ acts within each space, where its square is the number

$$
E_\lambda^2=c^2p_\perp^2+(\varepsilon-\lambda b)^2. \tag{6}
$$

Its trace there is zero. The two eigenvalues of $K$ have opposite signs. The trace of $T$ vanishes because $\Sigma_z$ maps the space onto itself and anticommutes with $T$. The energies are therefore $+E_\lambda$ and $-E_\lambda$ for each $\lambda$. For $Q\to0$ they reduce to the doubly degenerate free energies.

The branch nearest zero has $\lambda=+1$. Since $\varepsilon\ge mc^2$, there are two regimes:

- For $b<mc^2$ the smallest $E_+$ is $mc^2-b$, at $\mathbf p=0$. The gap between negative and positive energies is $2(mc^2-b)$.
- For $b\ge mc^2$ the gap is zero. It closes where $p_\perp=0$ and $\varepsilon=b$, that is, at
$$
cp_z=\pm\sqrt{b^2-m^2c^4}. \tag{7}
$$

For $b>mc^2$ these are two separate points. Let $p_0$ be the positive solution and $\delta p$ the distance from either point along $z$. Since $d\varepsilon/dp_z=c^2p_z/\varepsilon$, to leading order

$$
E_+\simeq\sqrt{c^2p_\perp^2+v^2\delta p^2},\qquad v=\frac{c^2p_0}{b}.
$$

Two levels meet with a linear dispersion in all three directions, so these are Weyl nodes. At $b=mc^2$ they merge at $\mathbf p=0$.

The momentum in these formulas belongs to $\chi$. Since $\psi=e^{-iQz\gamma_5/2}\chi$, the components of $\psi$ with $\gamma_5=\pm1$ have momenta $p_z\mp\hbar Q/2$. The varying mass term couples opposite chiralities whose momenta differ by $\hbar Q$.

### (e) Numbers

The rest energy is $mc^2=0.5110$ MeV and the reduced Compton length is $\hbar/(mc)=386.16$ fm. From the definition of $b$,

$$
\frac{b}{mc^2}=\frac12\,\frac{\hbar Q}{mc}.
$$

**For $\hbar Q/(mc)=1$**, the phase period is $2\pi/Q=2\pi\times386.16\ \text{fm}=2426.3$ fm. The axial energy is $b=0.5\,mc^2=0.2555$ MeV, and the gap is

$$
2(1-0.5)\,mc^2=mc^2=0.5110\ \text{MeV},
$$

half the gap $2mc^2$ of a uniform mass.

**For $\hbar Q/(mc)=2.5$**, the period is $2\pi\times386.16\ \text{fm}/2.5=970.5$ fm, and $b=1.25\,mc^2=0.6387$ MeV. The gap is zero, and (7) gives

$$
\frac{|p_z|}{mc}=\sqrt{1.25^2-1}=0.75,\qquad |p_z|=0.3832\ \text{MeV}/c .
$$

At the node with positive $p_z$, the components of $\psi$ with $\gamma_5=+1$ and $-1$ have momenta $(0.75-1.25)mc=-0.5\,mc$ and $(0.75+1.25)mc=2.0\,mc$. Their difference is $2.5\,mc=\hbar Q$.

**For the ring**, $w=3$ and

$$
L=\frac{3\times2\pi}{2.5}\frac{\hbar}{mc}=7.540\,\frac{\hbar}{mc}.
$$

By (5), $\chi$ is antiperiodic, so

$$
\frac{p_z}{mc}=\frac{2.5}{3}\Big(n+\frac12\Big)=\pm\frac5{12},\ \pm\frac54,\ldots
$$

The first pair gives $\varepsilon/(mc^2)=\sqrt{1+25/144}=13/12$. Then $(\varepsilon-b)/(mc^2)=13/12-5/4=-1/6$, and (6) gives

$$
\frac{E_+}{mc^2}=\sqrt{0.4^2+\Big(\frac16\Big)^2}=\frac{13}{30}=0.4333 .
$$

The second pair gives $0.5320$, and larger $|p_z|$ gives higher levels, because $\varepsilon$ is then above $b$ and rising. The $\lambda=-1$ branch lies above $b=1.25\,mc^2$. The lowest positive level is therefore $0.4333\,mc^2$, and it is doubly degenerate because both signs of $p_z$ contribute.
